# Invariance, Sign and Zeros of the Dudarev DFT+U Energy: a numerical check

```python
# Result under test: the Dudarev energy
#     E_U = (U_eff/2) * sum over spins of Tr[n - n n]
# is invariant under unitary rotation of the local orbitals, is non-negative
# when U_eff >= 0 and the eigenvalues of n lie in [0,1], and (for U_eff > 0)
# is then zero if and only if every n is idempotent, n n = n.
# Symbols: n[m,k] = sum_i f_i <phi_m|psi_i><psi_i|phi_k> for one spin,
# phi = local orbitals (columns of 'local'), psi = one-particle states
# (columns of 'states'), f = occupations in [0,1], U_eff = U - J.
import numpy as np
from scipy.constants import e as elementary_charge

rng = np.random.default_rng(7)


def occupation_matrix(local, states, f):
    overlaps = local.conj().T @ states
    return (overlaps * f) @ overlaps.conj().T


def dudarev_energy(matrices, u_eff):
    """Explicit sum over matrix elements, straight from the definition."""
    total = 0.0
    for n in matrices:
        size = len(n)
        for m in range(size):
            total += n[m, m].real
            for k in range(size):
                total -= (n[m, k] * n[k, m]).real
    return 0.5 * u_eff * total


def eigenvalue_energy(matrices, u_eff):
    total = 0.0
    for n in matrices:
        lam = np.linalg.eigvalsh(n)
        total += np.sum(lam * (1 - lam))
    return 0.5 * u_eff * total


def diagonal_only_energy(matrices, u_eff):
    return 0.5 * u_eff * sum(
        np.sum(np.diag(n).real - np.diag(n).real ** 2) for n in matrices)


def random_unitary(size):
    z = rng.normal(size=(size, size)) + 1j * rng.normal(size=(size, size))
    return np.linalg.qr(z)[0]


def clean(x, digits=6):
    """Rounded text without a negative zero."""
    return f"{round(float(x), digits) + 0.0:.{digits}f}"


def show_matrix(label, n):
    print(f"{label}: aa {clean(n[0, 0])}, ab {clean(n[0, 1])}, "
          f"bb {clean(n[1, 1])}")


U_EFF = 4.0  # eV

# ---------- general statements on random complex ensembles ----------
DIM, M = 9, 4
for trial in range(200):
    basis = random_unitary(DIM)
    local, outside = basis[:, :M], basis[:, M:]
    states = random_unitary(DIM)
    if trial % 2:
        f = rng.uniform(0, 1, DIM)
    else:
        f = (np.arange(DIM) < 4).astype(float)
    n = occupation_matrix(local, states, f)
    energy = dudarev_energy([n], U_EFF)
    # rotated orbitals: the matrix is rebuilt from the overlaps
    V = random_unitary(M)
    n_rot = occupation_matrix(local @ V, states, f)
    assert np.allclose(n_rot, V.conj().T @ n @ V, atol=1e-12)
    assert abs(dudarev_energy([n_rot], U_EFF) - energy) < 1e-11
    # eigenvalue range, eigenvalue form, sign and ceiling
    lam = np.linalg.eigvalsh(n)
    assert lam.min() > -1e-12 and lam.max() < 1 + 1e-12
    assert abs(eigenvalue_energy([n], U_EFF) - energy) < 1e-11
    assert -1e-12 < energy < U_EFF * M / 8 + 1e-12
    # distance from idempotency bounds the trace from both sides
    defect = np.linalg.norm(n - n @ n)
    trace = 2 * energy / U_EFF
    assert defect - 1e-12 <= trace <= np.sqrt(M) * defect + 1e-12
    # two sources of the penalty: fractional states and links to the outside
    rho = (states * f) @ states.conj().T
    fractional = local.conj().T @ (rho - rho @ rho) @ local
    link = outside.conj().T @ rho @ local
    assert np.allclose(n - n @ n, fractional + link.conj().T @ link,
                       atol=1e-12)

# idempotent but non-diagonal n: local space spanned by 2 filled, 2 empty states
states = random_unitary(DIM)
f = (np.arange(DIM) < 4).astype(float)
local = states[:, [0, 1, 5, 6]] @ random_unitary(M)
n = occupation_matrix(local, states, f)
assert np.linalg.norm(n - np.diag(np.diag(n))) > 1e-2
assert np.allclose(n @ n, n, atol=1e-12)
assert abs(dudarev_energy([n], U_EFF)) < 1e-11

# ---------- worked model: local a, b and ligands p, q ----------
LOCAL_UP = np.array([-1.0, 0.0])   # eV
SHIFT_DOWN = 3.0                   # eV
LIGAND = np.array([-3.0, -2.0])    # eV
HOPPING = np.array([[1.0, 0.5], [-0.5, 1.0]])  # eV, rows a,b; columns p,q
ELECTRONS = (3, 2)                 # spin up, spin down


def model_states(scale):
    result = []
    for shift, count in zip((0.0, SHIFT_DOWN), ELECTRONS):
        h = np.diag(np.concatenate([LOCAL_UP + shift, LIGAND]))
        h[:2, 2:] = scale * HOPPING
        h[2:, :2] = scale * HOPPING.T
        levels, vectors = np.linalg.eigh(h)
        assert levels[count] - levels[count - 1] > 1e-3
        result.append((levels, vectors, (np.arange(4) < count).astype(float)))
    return result


def model_matrices(local, channels):
    return [occupation_matrix(local, vec, occ) for _, vec, occ in channels]


site = np.eye(4)[:, :2]
channels = model_states(1.0)
n_model = model_matrices(site, channels)
E_model = dudarev_energy(n_model, U_EFF)
assert abs(E_model - eigenvalue_energy(n_model, U_EFF)) < 1e-12

print(f"U_eff: {U_EFF:.1f} eV")
print(f"spin-up local levels a, b: {LOCAL_UP[0]:.1f}, {LOCAL_UP[1]:.1f} eV")
print(f"upward shift of spin-down local levels: {SHIFT_DOWN:.1f} eV")
print(f"ligand levels p, q: {LIGAND[0]:.1f}, {LIGAND[1]:.1f} eV")
print(f"hopping ap, aq, bp, bq: "
      f"{', '.join(f'{t:.1f}' for t in HOPPING.ravel())} eV")
print(f"electrons up, down: {ELECTRONS[0]}, {ELECTRONS[1]}")
link_energy = 0.0
for name, n, (levels, vec, occ) in zip(("up", "down"), n_model, channels):
    lam = np.linalg.eigvalsh(n)
    rho = (vec * occ) @ vec.T
    link_sum = np.sum(rho[2:, :2] ** 2)
    trace = np.trace(n - n @ n)
    assert abs(link_sum - trace) < 1e-12
    link_energy += 0.5 * U_EFF * link_sum
    print(f"levels {name}: {', '.join(clean(x, 4) for x in levels)} eV")
    show_matrix(f"n {name}", n)
    print(f"eigenvalues of n {name}: {clean(lam[0])}, {clean(lam[1])}")
    print(f"Tr n {name}: {clean(np.trace(n))}")
    print(f"Tr n^2 {name}: {clean(np.trace(n @ n))}")
    print(f"Tr(n - n^2) {name}: {clean(trace)}")
    print(f"squared local-ligand block of rho {name}: {clean(link_sum)}")
    print(f"energy from spin {name}: {clean(0.5 * U_EFF * trace)} eV")

# one hole in the spin-up channel: eigenvalues are 1 and 1 - w
hole = channels[0][1][:2, 3]
w = hole @ hole
assert np.allclose(np.linalg.eigvalsh(n_model[0]), [1 - w, 1], atol=1e-12)
print(f"local weight w of the spin-up hole: {clean(w)}")
print(f"E_U from matrix elements: {clean(E_model)} eV")
print(f"E_U from eigenvalues: {clean(eigenvalue_energy(n_model, U_EFF))} eV")
print(f"E_U from local-ligand block: {clean(link_energy)} eV")
print(f"E_U in joules: {E_model * elementary_charge:.4e} J")

# rotation inside the local space
angle = np.radians(30.0)
c, s = np.cos(angle), np.sin(angle)
rotation = np.array([[c, -s], [s, c]])
n_turned = model_matrices(site @ rotation, channels)
E_turned = dudarev_energy(n_turned, U_EFF)
assert abs(E_turned - E_model) < 1e-12
diag_before = diagonal_only_energy(n_model, U_EFF)
diag_after = diagonal_only_energy(n_turned, U_EFF)
assert abs(diag_after - diag_before) > 0.05
for matrices, diag in ((n_model, diag_before), (n_turned, diag_after)):
    off = sum(2 * abs(n[0, 1]) ** 2 for n in matrices)
    assert abs(diag - E_model - 0.5 * U_EFF * off) < 1e-12
print(f"rotation angle: {np.degrees(angle):.0f} degrees")
show_matrix("n up after rotation", n_turned[0])
show_matrix("n down after rotation", n_turned[1])
print(f"E_U after rotation: {clean(E_turned)} eV")
print(f"diagonal-only energy before rotation: {clean(diag_before)} eV")
print(f"diagonal-only energy after rotation: {clean(diag_after)} eV")

# different rotations for the two spins are allowed too
mixed = [n_model[0], n_turned[1]]
assert abs(dudarev_energy(mixed, U_EFF) - E_model) < 1e-12

# rotation that leaves the local space: b is replaced by cos*b - sin*q
leaving = site.copy()
leaving[:, 1] = c * np.eye(4)[:, 1] - s * np.eye(4)[:, 3]
E_leaving = dudarev_energy(model_matrices(leaving, channels), U_EFF)
assert abs(E_leaving - E_model) > 0.01
print(f"E_U with b replaced by cos30 b - sin30 q: {clean(E_leaving)} eV")

# weaker hopping drives n to idempotency and E_U to zero
scan = []
for scale in (1.0, 0.5, 0.0):
    matrices = model_matrices(site, model_states(scale))
    energy = dudarev_energy(matrices, U_EFF)
    defect = np.sqrt(sum(np.linalg.norm(n - n @ n) ** 2 for n in matrices))
    scan.append((energy, defect))
    print(f"hopping x {scale:.1f}: E_U {clean(energy)} eV, "
          f"norm of n - n^2 {clean(defect)}")
assert scan[0][0] > scan[1][0] > scan[2][0]
assert scan[0][1] > scan[1][1] > scan[2][1]
assert abs(scan[2][0]) < 1e-12 and scan[2][1] < 1e-12

# half filling of one eigen-orbital gives the largest penalty
grid = np.linspace(0, 1, 1001)
values = np.array([dudarev_energy([np.array([[x]])], U_EFF) for x in grid])
assert abs(grid[values.argmax()] - 0.5) < 1e-12
assert abs(values.max() - U_EFF / 8) < 1e-12
print(f"largest penalty per local spin-orbital: {clean(values.max())} eV")

# eigenvalues outside [0,1]: zero trace without idempotency
outside_range = np.diag([1.2, 0.4])
E_false_zero = dudarev_energy([outside_range], U_EFF)
defect = np.linalg.norm(outside_range - outside_range @ outside_range)
assert abs(E_false_zero) < 1e-12 and defect > 0.1
print(f"eigenvalues 1.2 and 0.4: energy {clean(E_false_zero)} eV, "
      f"norm of n - n^2 {clean(defect)}")

# overlapping local orbitals inside the filled space: negative energy
overlap = 0.5
skew = np.zeros((4, 2))
skew[0, 0] = 1.0
skew[:2, 1] = [overlap, np.sqrt(1 - overlap ** 2)]
n_skew = occupation_matrix(skew, np.eye(4), np.array([1.0, 1.0, 0.0, 0.0]))
lam = np.linalg.eigvalsh(n_skew)
E_skew = dudarev_energy([n_skew], U_EFF)
assert lam.max() > 1 and E_skew < 0
print(f"overlap {overlap:.1f}: eigenvalues {clean(lam[0])}, {clean(lam[1])}, "
      f"energy {clean(E_skew)} eV")

print("done: every assertion held")
```

Output:

```
U_eff: 4.0 eV
spin-up local levels a, b: -1.0, 0.0 eV
upward shift of spin-down local levels: 3.0 eV
ligand levels p, q: -3.0, -2.0 eV
hopping ap, aq, bp, bq: 1.0, 0.5, -0.5, 1.0 eV
electrons up, down: 3, 2
levels up: -3.4784, -2.5420, -0.4580, 0.4784 eV
n up: aa 0.997623, ab -0.044676, bb 0.160301
eigenvalues of n up: 0.157924, 1.000000
Tr n up: 1.157924
Tr n^2 up: 1.024940
Tr(n - n^2) up: 0.132984
squared local-ligand block of rho up: 0.132984
energy from spin up: 0.265967 eV
levels down: -3.2315, -2.2489, 2.2489, 3.2315 eV
n down: aa 0.047613, ab 0.006277, bb 0.041120
eigenvalues of n down: 0.037300, 0.051434
Tr n down: 0.088734
Tr n^2 down: 0.004037
Tr(n - n^2) down: 0.084697
squared local-ligand block of rho down: 0.084697
energy from spin down: 0.169394 eV
local weight w of the spin-up hole: 0.842076
E_U from matrix elements: 0.435361 eV
E_U from eigenvalues: 0.435361 eV
E_U from local-ligand block: 0.435361 eV
E_U in joules: 6.9753e-20 J
rotation angle: 30 degrees
n up after rotation: aa 0.749602, ab -0.384909, bb 0.408322
n down after rotation: aa 0.051426, ab 0.000327, bb 0.037307
E_U after rotation: 0.435361 eV
diagonal-only energy before rotation: 0.443503 eV
diagonal-only energy after rotation: 1.027982 eV
E_U with b replaced by cos30 b - sin30 q: 1.029965 eV
hopping x 1.0: E_U 0.435361 eV, norm of n - n^2 0.146131
hopping x 0.5: E_U 0.158031 eV, norm of n - n^2 0.057390
hopping x 0.0: E_U 0.000000 eV, norm of n - n^2 0.000000
largest penalty per local spin-orbital: 0.500000 eV
eigenvalues 1.2 and 0.4: energy 0.000000 eV, norm of n - n^2 0.339411
overlap 0.5: eigenvalues 0.500000, 1.500000, energy -1.000000 eV
done: every assertion held
```
